\section*{Electron density in front of an absorbing wall}

\section{What the Boltzmann density gets wrong}

Suppose the electron density in a plasma sheath is written as a Boltzmann factor, $n_0\exp(e\phi/T)$, all the way to the wall. The Maxwellian behind that law has as many electrons moving away from the wall as towards it, so its net electron flux is zero. A floating wall, however, must collect an electron flux equal to the ion flux. The law therefore contradicts the current that sets the wall potential. For the argon plasma computed below it also gives $9.3\times10^{8}\,\mathrm{cm^{-3}}$ electrons at the wall, where removing the absorbed ones leaves $4.6\times10^{8}\,\mathrm{cm^{-3}}$.

The repair is to delete from the Maxwellian the electrons that would have come back from the wall. I take a planar, steady sheath without collisions. The coordinate $z$ points towards the wall, $v$ is the velocity along $z$, and $T$ is the electron temperature in energy units. Velocities parallel to the wall are unaffected by the field and integrate out.

\section{Simplest case: no potential drop}

Let the potential be uniform up to a perfectly absorbing wall, and let the plasma send in the forward half of a Maxwellian whose full density would be $N$:
\begin{equation}
f(v)=N\sqrt{\frac{m}{2\pi T}}\;e^{-mv^2/2T},\qquad v>0 .
\label{eq:source}
\end{equation}
Nothing returns, so $f=0$ for $v<0$ and the density is $N/2$ everywhere.

This case separates two statements. The density at the wall is half that of the full Maxwellian, but it is not half the density further out, which is also $N/2$. For the density relative to the Boltzmann law to fall to nearly one half between plasma and wall, a potential drop must turn most electrons back.

\section{With a retarding potential}

Let $\phi$ fall monotonically from $0$ at the sheath edge to $-V_w$ at the wall, and define
\begin{equation}
\psi=-\frac{e\phi}{T},\qquad \eta=\frac{eV_w}{T},\qquad \chi=\eta-\psi .
\end{equation}
Thus $\chi$ is the height of the local potential above that of the wall, in units of $T/e$. An electron entering with velocity $v_0$ obeys
\begin{equation}
\tfrac12mv^2+T\psi=\tfrac12mv_0^2 .
\label{eq:energy}
\end{equation}
Without collisions $f$ is constant along an orbit. Putting \eqref{eq:energy} into \eqref{eq:source} gives, on every populated orbit,
\begin{equation}
f=N\sqrt{\frac{m}{2\pi T}}\;e^{-\psi-mv^2/2T}.
\label{eq:f}
\end{equation}

Which orbits are populated? Every $v>0$ is, because such an electron came from the edge. An electron with $v<0$ must have turned round before the wall. Its turning point lies at $\psi+mv^2/2T$, which must be less than $\eta$. Hence
\begin{equation}
f=0\quad\text{for } v<-v_c,\qquad \tfrac12mv_c^2=T\chi .
\end{equation}
The fast electrons on their way to the wall are still present; their returning partners are missing.

For the density, set $u=v\sqrt{m/2T}$, so that $dv=\sqrt{2T/m}\,du$. The prefactors combine to $1/\sqrt\pi$:
\begin{align}
n_e&=\frac{N e^{-\psi}}{\sqrt\pi}\int_{-\sqrt\chi}^{\infty}e^{-u^2}du
=N e^{-\psi}F(\chi),\label{eq:n}\\
F(\chi)&=\tfrac12\left[1+\operatorname{erf}\sqrt\chi\,\right].
\end{align}
The range $u>0$ gives the $\tfrac12$, and the range $-\sqrt\chi<u<0$ gives the error function.

The actual edge density is $n_0=NF(\eta)$. It is less than $N$, but only slightly so when $\eta$ is several units. Relative to the Boltzmann law with the same edge density,
\begin{equation}
\frac{n_e}{n_0e^{-\psi}}=\frac{F(\chi)}{F(\eta)},\qquad
\left.\frac{n_e}{n_0e^{-\psi}}\right|_{\rm wall}=\frac{1}{1+\operatorname{erf}\sqrt\eta}.
\label{eq:ratio}
\end{equation}

\paragraph{Limits.} For $\eta\to0$ the wall ratio is $1$, as in the simplest case. For $\eta\gg1$ it tends to $\tfrac12$. In between, it is $0.594$ at $\eta=0.5$, $0.543$ at $\eta=1$ and $0.512$ at $\eta=2$. The factor $F$ itself equals $\tfrac12$ at the wall for any drop; what varies is its value at the edge. For a large drop the density itself falls by much more than a factor of two, because $e^{-\psi}$ multiplies $F$.

\section{Close to the wall}

For small $\chi$, $\operatorname{erf}\sqrt\chi\simeq2\sqrt{\chi/\pi}$. With $e^{-\psi}=e^{-\eta}e^{\chi}$, the density relative to its wall value $n_w$ is
\begin{equation}
\frac{n_e}{n_w}=2e^{\chi}F(\chi)\simeq1+2\sqrt{\frac{\chi}{\pi}}+\chi .
\label{eq:near}
\end{equation}
The Boltzmann law has the term $\chi$ but not the square root. If the wall field $E_w$ is finite, then $\chi\simeq eE_wd/T$ at a small distance $d$ from the wall, and the density rises as $\sqrt d$. The reason is that the returning electrons fill a velocity interval of width $v_c\propto\sqrt\chi$.

\section{Flux and momentum}

The same substitution gives the flux:
\begin{equation}
\Gamma_e=\frac{Ne^{-\psi}}{\sqrt\pi}\sqrt{\frac{2T}{m}}
\int_{-\sqrt\chi}^{\infty}u\,e^{-u^2}du
=N\sqrt{\frac{T}{2\pi m}}\;e^{-\eta}.
\label{eq:flux}
\end{equation}
The integral is $e^{-\chi}/2$, and $\psi+\chi=\eta$, so the flux is uniform, as continuity requires. Dividing by $n_w=Ne^{-\eta}/2$ gives the mean velocity towards the wall, $\sqrt{2T/\pi m}=\bar v/2$, where $\bar v=\sqrt{8T/\pi m}$ is the mean speed of a full Maxwellian in three dimensions. The familiar $\bar v/4$ belongs with the density $Ne^{-\eta}$. Used with the true wall density $n_w$, it would count the absorption twice and halve the flux.

The flux of normal momentum, $P=m\int v^2f\,dv$, is needed for the field. Integration by parts gives
\begin{equation}
\int_{-\sqrt\chi}^{\infty}u^2e^{-u^2}du
=-\frac{\sqrt\chi}{2}e^{-\chi}+\frac{\sqrt\pi}{2}F(\chi),
\end{equation}
and the prefactor is $2TNe^{-\psi}/\sqrt\pi$, so
\begin{equation}
P=NTe^{-\eta}\left[e^{\chi}F(\chi)-\sqrt{\chi/\pi}\,\right].
\label{eq:P}
\end{equation}
Since $F'(\chi)=e^{-\chi}/(2\sqrt{\pi\chi})$, the derivative of the bracket is
\begin{equation}
e^\chi F+\frac{1}{2\sqrt{\pi\chi}}-\frac{1}{2\sqrt{\pi\chi}}=e^\chi F .
\end{equation}
Therefore $dP/d\chi=Tn_e$, or $dP/d\psi=-Tn_e$: the electric force on the electrons balances the change of their momentum flux.

\section{Adding ions: the floating drop}

Let cold ions of mass $M$ enter at speed $u_0$, with density $n_0$, and put $b=Mu_0^2/T$. Their energy gain is $T\psi$, so $u^2=u_0^2(1+2\psi/b)$. Continuity gives
\begin{equation}
n_i=\frac{n_0}{\sqrt{1+2\psi/b}}\simeq n_0\left(1-\frac{\psi}{b}\right).
\end{equation}
For the electrons, the first-order expansion of \eqref{eq:ratio} is
\begin{equation}
n_e\simeq n_0\left[1-\psi\left(1+\frac{F'(\eta)}{F(\eta)}\right)\right].
\end{equation}
A monotonic potential starting from zero edge field needs $n_i\ge n_e$ at small $\psi$. Hence $1/b\le1+F'/F$. I take the marginal case,
\begin{equation}
b=\frac{F(\eta)}{F(\eta)+F'(\eta)} .
\label{eq:bohm}
\end{equation}
For $\eta\gg1$ this is the usual Bohm speed, $b=1$. The loss of electrons lowers it, because their density now falls faster with $\psi$. The change is slight when $\eta$ is several units, but at $\eta=0.5$ it already gives $b=0.78$.

At a floating wall $\Gamma_e=n_0u_0$. With $n_0=NF(\eta)$ and $u_0=\sqrt{bT/M}$, the flux \eqref{eq:flux} gives
\begin{equation}
\eta=\tfrac12\ln\frac{M}{2\pi m}-\ln F(\eta)-\tfrac12\ln b .
\label{eq:float}
\end{equation}
Both sides contain $\eta$, but the last two terms are small when $\eta$ is several units.

\section{The field and the distance scale}

Poisson's equation in terms of $\psi$ is
\begin{equation}
\lambda^2\frac{d^2\psi}{dz^2}=\frac{n_i-n_e}{n_0},\qquad
\lambda^2=\frac{\varepsilon_0T}{n_0e^2}.
\end{equation}
Multiply by $d\psi/dz$ and integrate from the edge, where the field is taken as zero. The ion term integrates directly, and the electron term follows from $dP/d\psi=-Tn_e$:
\begin{equation}
\frac{\lambda^2}{2}\left(\frac{d\psi}{dz}\right)^2
=b\left[\sqrt{1+\frac{2\psi}{b}}-1\right]-\frac{P(0)-P(\psi)}{n_0T}\equiv g(\psi),
\label{eq:g}
\end{equation}
where the argument of $P$ is now the local $\psi$. The field is $E=(T/e\lambda)\sqrt{2g}$, and the distance from the wall is
\begin{equation}
d(\psi)=\lambda\int_{\psi}^{\eta}\frac{d\psi'}{\sqrt{2g(\psi')}} .
\label{eq:d}
\end{equation}
At the marginal ion speed the first-order charge density cancels, so $g\propto\psi^3$ near the edge and $d$ diverges as $\psi\to0$. A sheath width in this model must therefore be quoted to a stated potential.

\section{Numbers for an argon etching plasma}

Take a floating surface with $T=3$~eV, $n_0=10^{11}\,\mathrm{cm^{-3}}$ and argon at 10~mTorr and 400~K. These are rough typical values for a low-pressure inductively coupled etching plasma. The mass ratio is $72\,824$, so the leading term of \eqref{eq:float} is $\tfrac12\ln(72\,824/2\pi)=4.679$. Solving the full equation numerically gives $\eta=4.681$, with $F(\eta)=0.9989$ and $b=0.9988$. The results are
\begin{align}
V_w&=4.681\times3\ \mathrm{V}=14.0\ \mathrm{V},\\
u_0&=\sqrt{bT/M}=2.69\ \mathrm{km/s},\\
en_0u_0&=4.3\ \mathrm{mA/cm^2}.
\end{align}
At the edge $0.11\%$ of the local full Maxwellian, whose density is $Ne^{-\psi}$, is missing. At the wall half of it is, and the ratio \eqref{eq:ratio} is $0.5/0.9989=0.5006$.

With $\lambda=40.7\,\mu$m, numerical integration of \eqref{eq:d} gives the profile:
\begin{center}
\begin{tabular}{cccc}
V above wall & $d$ ($\mu$m) & $F(\chi)/F(\eta)$ & $n_e$ (cm$^{-3}$)\\
0 & 0 & 0.501 & $4.64\times10^{8}$\\
0.1 & 0.87 & 0.603 & $5.78\times10^{8}$\\
1 & 8.8 & 0.794 & $1.03\times10^{9}$\\
3 & 27.8 & 0.922 & $2.33\times10^{9}$\\
6 & 61 & 0.978 & $6.70\times10^{9}$\\
12 & 189 & 0.999 & $5.06\times10^{10}$
\end{tabular}
\end{center}
The first 0.1~V shows the square root. There $\chi=0.033$, and \eqref{eq:near} gives $1+0.206+0.033=1.24$, in agreement with the ratio of the unrounded densities, $5.777/4.642=1.24$. The Boltzmann law would rise by about 3\% over the same interval. The ratio reaches 0.90 at 2.4~V above the wall potential, $22\,\mu$m from the wall, and 0.99 at 7.9~V, $87\,\mu$m from it.

The factor of two hardly affects the field. At the wall $n_i=3.1\times10^{10}\,\mathrm{cm^{-3}}$, so the electrons amount to 1.5\% of the ions with the correction and 3.0\% without it. Equation \eqref{eq:g} gives $E_w=1158$~V/cm. At the same wall drop, the plain Boltzmann density with $b=1$ gives $1155$~V/cm, a difference of 0.2\%. The correction matters for quantities that depend on the electrons themselves near the surface, such as their density or local reaction rates, and little for the ion acceleration. The factor $F$ describes the density only. Away from the wall the missing electrons are fast ones, so a reaction with a high energy threshold, such as ionization, loses a larger share of its rate than $F$ suggests.

\section{When the wall reflects or the tail is depleted}

Two assumptions can be relaxed together. Let the incoming electrons able to reach the wall be reduced by a factor $s$, and let the wall reflect a fraction $R$ of them specularly. The slow range $|v|<v_c$ still contributes $\operatorname{erf}\sqrt\chi$. Each fast wing of the Maxwellian holds $\tfrac12\operatorname{erfc}\sqrt\chi$; the incoming wing is weighted by $s$ and the returning one by $sR$. Thus
\begin{equation}
F_q(\chi)=\operatorname{erf}\sqrt\chi+\frac q2\operatorname{erfc}\sqrt\chi,
\qquad q=s(1+R),
\label{eq:q}
\end{equation}
while the flux \eqref{eq:flux} is multiplied by $s(1-R)$. For $s=R=1$ we get $F_q=1$ and no flux: a perfect mirror restores the Boltzmann law. For $s=1$, $R=0$ the earlier result returns.

At the wall $F_q=q/2$, so the half requires $s(1+R)=1$. A full incoming tail and a perfect absorber meet this condition, but so do other pairs, such as $s=0.8$ with $R=0.25$. I solve the floating balance again with $F_q$ in place of $F$, both in $n_0=NF_q(\eta)$ and in \eqref{eq:bohm}, holding $T$ and $n_0$ fixed. The values of $s$ and $R$ are illustrative:
\begin{itemize}
\item $s=0.5$, $R=0$: the wall ratio is 0.25 and $V_w=12.0$~V. The shift is close to $3\ln0.5=-2.1$~V.
\item $s=1$, $R=0.2$: the wall ratio is 0.60 and $V_w=13.4$~V. The shift is close to $3\ln0.8=-0.7$~V.
\end{itemize}
The wall density behaves differently from the ratio. Dividing the density $Nqe^{-\eta}/2$ by the net flux and using $\Gamma_e=n_0u_0$ gives
\begin{equation}
n_w=n_0u_0\sqrt{\frac{\pi m}{2T}}\;\frac{1+R}{1-R}.
\end{equation}
The factor $s$ appears here through $u_0$ alone, a very small effect at $s=0.5$. Depletion by a constant factor therefore leaves $n_w$ at $4.6\times10^{8}\,\mathrm{cm^{-3}}$: the floating drop shrinks until the required flux is restored. Reflection with $R=0.2$ raises it by $1.2/0.8=1.5$, to $7.0\times10^{8}\,\mathrm{cm^{-3}}$. A constant $s$ keeps the shape of the tail, and with it the mean velocity at the wall. A real depleted tail is usually steeper: the electrons arrive more slowly, and the same flux needs a higher density. With a tail temperature $0.7\,T$ above 11.5~eV the drop is 11.8~V and $n_w$ rises by $1/\sqrt{0.7}$, to $5.5\times10^{8}\,\mathrm{cm^{-3}}$.

\section{Collisions and the fast tail}

Collisions inside the sheath are a modest effect here. The sheath is $261\,\mu$m wide, measured from the wall to the point 1~V below the edge potential. With rough cross sections of $10^{-15}\,\mathrm{cm^2}$ for electrons and $10^{-14}\,\mathrm{cm^2}$ for ions, the free paths in the gas are 4.1~cm and 4.1~mm. An ion thus crosses about 6\% of a free path, and an electron far less. A drag force $Mu^2$ divided by the ion free path, acting over this width, raises the wall field by about 2\% and lowers the mean ion energy at the wall by about 5\%. That is more than the 0.2\% caused by the electron loss, so the last digits of $E_w$ and of the width belong to the collisionless model only.

Of the two assumptions, a sheath without collisions and a full incoming tail, the second is the weaker. Perfect absorption is a separate assumption that depends on the surface, and it is not assessed here. Electrons that can reach the wall carry at least 14~eV, and the walls keep removing them. To estimate how fast Coulomb collisions replace them, take the rate $n_0e^4\ln\Lambda/(4\pi\varepsilon_0^2m^2v^3)$ at 14~eV, with $\ln\Lambda=\ln(12\pi n_0\lambda^3)=12.4$. The corresponding length, $v$ divided by this rate, is about 24~m. Refilling needs an energy change of only about $T$, and the path for that is shorter by $2\eta$, about 2.6~m. The loss is also slower than the chamber size of some 20~cm suggests, because only electrons directed nearly at a wall escape: for isotropic electrons 3~eV above the barrier, between plane walls 20~cm apart, the path before loss is about 2.3~m, and side walls shorten it. Refilling is thus no faster than loss, so Coulomb collisions alone do not keep the tail full. Elastic collisions with atoms redirect electrons but barely change their energy. They can turn fast electrons that move along the wall towards it, but they cannot replace the electrons above 14~eV that the walls have removed. Whether the tail stays Maxwellian depends on how the heating balances the losses to the walls and in inelastic collisions, and this model does not contain that balance. The case $s=0.5$ shows the stakes: a wall ratio of 0.25 instead of 0.50, and a floating drop 2~V smaller.

The floating balance is also static. A wafer under radio-frequency bias has a drop that varies in time, and \eqref{eq:float} does not give its voltage.
